# Gate swing of a tunnel transistor: bias and field contributions: verification in Python

```python
"""Gate swing of a tunnel transistor with current I = a V F exp(-b/F).

Result under test:
    S = dVG/dlog10(I) = ln10 / [ V'/V + (F + b) F'/F^2 ],  1/S = 1/S_V + 1/S_F
V  : tunnel-junction bias = band overlap / q (V)
F  : junction field (V/nm inside the program; 1 V/nm = 10 MV/cm)
b  : tunnelling constant, same unit as F
'  : derivative with respect to gate voltage, at fixed drain bias
g  : gate overdrive past the alignment of the band edges (V)
Device model: V = eta*g, F = (gap + V)/width, gap in volts.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

LN10 = np.log(10.0)
gap = 0.7            # eV, or V after division by q
mass = 0.04          # units of the electron mass
width = 10.0         # nm
eta = 0.9            # gate efficiency dV/dVG
temperature = 300.0  # K
drain_bias = 0.5     # V
source_depth = 0.05  # V, source Fermi level below the valence band top
leak_fraction = 1e-3 # leakage / current at 0.3 V overdrive
kT = const.k * temperature / const.e
thermal_swing = LN10 * kT

# Decay constant per square root of barrier height, nm^-1 eV^-1/2
kappa = np.sqrt(2 * mass * const.m_e * const.e) / const.hbar * 1e-9
b = 4 / 3 * kappa * gap**1.5


def bias(g):
    return eta * g


def field(g, w=width):
    return (gap + bias(g)) / w


def ln_current(g, w=width, barrier=b, power=1.0):
    F = field(g, w)
    return np.log(bias(g)) + power * np.log(F) - barrier / F


def numeric_swing(ln_function, g):
    h = 1e-3 * g
    return LN10 * 2 * h / (ln_function(g + h) - ln_function(g - h))


def swing_parts(V, dV, F, dF, barrier=b):
    s_bias = LN10 * V / dV
    s_field = LN10 * F**2 / ((F + barrier) * dF)
    return s_bias, s_field, 1 / (1 / s_bias + 1 / s_field)


def device_parts(g, w=width):
    return swing_parts(bias(g), eta, field(g, w), eta / w)


def close(x, y, tolerance):
    return abs(x - y) <= tolerance * abs(y)


# Barrier action of a uniform field against b/F
for F in (0.07, 0.1):
    action = 2 * kappa * quad(lambda x: np.sqrt(max(gap - F * x, 0.0)),
                              0, gap / F)[0]
    assert close(action, b / F, 1e-6)

# Swing formula against finite differences of the current
overdrives = (0.02, 0.05, 0.1, 0.2, 0.3)
for g in overdrives:
    s_bias, s_field, s_total = device_parts(g)
    assert close(numeric_swing(ln_current, g), s_total, 1e-5)
    F0, V0 = field(g), bias(g)
    frozen_field = lambda x: np.log(bias(x) * F0 * np.exp(-b / F0))
    frozen_bias = lambda x: np.log(V0 * field(x) * np.exp(-b / field(x)))
    assert close(numeric_swing(frozen_field, g), s_bias, 1e-5)
    assert close(numeric_swing(frozen_bias, g), s_field, 1e-5)

# Same formula when bias and field are unrelated, nonlinear gate functions
soft = 0.03
bias_nl = lambda g: soft * np.log1p(np.exp(g / soft))
field_nl = lambda g: 0.07 + 0.05 * g + 0.2 * g**2
ln_nl = lambda g: np.log(bias_nl(g) * field_nl(g) * np.exp(-b / field_nl(g)))
for g in (0.01, 0.06, 0.2):
    slope_bias = 1 / (1 + np.exp(-g / soft))
    expected = swing_parts(bias_nl(g), slope_bias, field_nl(g),
                           0.05 + 0.4 * g)[2]
    assert close(numeric_swing(ln_nl, g), expected, 1e-5)


# Current summed over transverse energy, which raises the barrier
def transverse_sum(F):
    return quad(lambda e: np.exp(-b / F * ((1 + e / gap)**1.5 - 1)),
                0, 2.0, epsabs=1e-13, epsrel=1e-11, limit=200)[0]


def ln_summed(g):
    F = field(g)
    return np.log(bias(g) * transverse_sum(F)) - b / F


def transverse_energy(F):
    return 2 * gap * F / (3 * b)


sum_ratios = []
for g in overdrives:
    F = field(g)
    sum_ratios.append(transverse_sum(F) / transverse_energy(F))
    assert close(sum_ratios[-1], 1.0, 0.06)  # next order is about F/(3b)
    assert close(numeric_swing(ln_summed, g), device_parts(g)[2], 0.01)

# Bias at which both contributions are equal
cross_bias = gap**2 / (b * width - gap)


def contribution_gap(g):
    h = 1e-3 * g
    from_bias = np.log(bias(g + h) / bias(g - h))
    log_field = lambda x: np.log(field(x)) - b / field(x)
    return from_bias - (log_field(g + h) - log_field(g - h))


cross_root = bias(brentq(contribution_gap, 0.005, 0.5))
assert close(cross_root, cross_bias, 1e-4)

# Sub-thermal range; the swing must rise steadily for it to be one range
grid = np.linspace(0.002, 0.4, 200)
grid_swing = np.array([numeric_swing(ln_current, g) for g in grid])
assert np.all(np.diff(grid_swing) > 0)
thermal_g = brentq(lambda g: numeric_swing(ln_current, g) - thermal_swing,
                   0.002, 0.4)
assert device_parts(0.9 * thermal_g)[2] < thermal_swing
assert device_parts(1.1 * thermal_g)[2] > thermal_swing
field_only_onset = swing_parts(1.0, eta, field(0.0), eta / width)[1]
assert field_only_onset > thermal_swing
assert all(device_parts(g)[1] > field_only_onset for g in grid)

# A wider junction at equal overdrive: steeper field term, weaker transmission
wide = 2 * width
assert (numeric_swing(lambda g: ln_current(g, wide), 0.1)
        < numeric_swing(ln_current, 0.1))
assert np.exp(-b / field(0.1, wide)) < np.exp(-b / field(0.1))

# Decades of current between two overdrives, split by origin
g1, g2 = 0.02, 0.3
decades_bias = np.log10(bias(g2) / bias(g1))
decades_prefactor = np.log10(field(g2) / field(g1))
decades_exponent = b * (1 / field(g1) - 1 / field(g2)) / LN10
decades = decades_bias + decades_prefactor + decades_exponent
assert close(quad(lambda g: 1 / device_parts(g)[2], g1, g2)[0], decades, 1e-7)


# Neglected effects, each taken alone
def occupied_window(V):
    def difference(u):
        source = 1 / (1 + np.exp((source_depth - u) / kT))
        drain = 1 / (1 + np.exp((source_depth + drain_bias - u) / kT))
        return source - drain
    return quad(difference, 0, V, epsabs=1e-14, epsrel=1e-11)[0]


def ln_occupation(g):
    return ln_current(g) + np.log(occupied_window(bias(g)) / bias(g))


def limited_window(V, energy):
    return V - energy * (1 - np.exp(-V / energy))


def ln_limited(g):
    V = bias(g)
    return ln_current(g) + np.log(
        limited_window(V, transverse_energy(field(g))) / V)


for g in (0.05, 0.2):
    V, energy = bias(g), transverse_energy(field(g))
    direct = quad(lambda u: 1 - np.exp(-2 * min(u, V - u) / energy),
                  0, V, points=[V / 2])[0]
    assert close(direct, limited_window(V, energy), 1e-8)

decay_length = width / 3


def profile_action(s):
    """Exponential profile; s = energy above the channel band edge, eV."""
    return 4 * kappa * decay_length * (
        np.sqrt(gap) - np.sqrt(s) * np.arctan(np.sqrt(gap / s)))


for s in (0.02, 0.15):
    top = gap + s
    end = decay_length * np.log(top / s)
    direct = 2 * kappa * quad(
        lambda x: np.sqrt(max(top * np.exp(-x / decay_length) - s, 0.0)),
        0, end)[0]
    assert close(direct, profile_action(s), 1e-5)
assert close(profile_action(1e-12), b / field(0.0), 1e-4)


def ln_profile(g):
    total = quad(lambda t: 2 * t * np.exp(-profile_action(t * t)),
                 0, np.sqrt(bias(g)), epsabs=1e-16, epsrel=1e-11)[0]
    return np.log(total * field(g))


b_two_band = np.pi / 4 * kappa * gap**1.5
direct = 2 * kappa * quad(lambda y: np.sqrt(y * (1 - y / gap)), 0, gap)[0]
assert close(direct, b_two_band, 1e-6)
ln_two_band = lambda g: ln_current(g, barrier=b_two_band)

# One transverse direction only: the prefactor becomes the root of F
film_sum = lambda F: quad(
    lambda k: np.exp(-b / F * ((1 + k * k / gap)**1.5 - 1)), 0, 1.5)[0]
film_power = (np.log(film_sum(0.1) / film_sum(0.07)) / np.log(0.1 / 0.07))
assert abs(film_power - 0.5) < 0.05
ln_film = lambda g: ln_current(g, power=0.5)

leak = leak_fraction * np.exp(ln_current(0.3))
ln_leaky = lambda g: np.log(np.exp(ln_current(g)) + leak)
for g in (0.05, 0.2):
    expected = device_parts(g)[2] * (1 + leak / np.exp(ln_current(g)))
    assert close(numeric_swing(ln_leaky, g), expected, 1e-5)

# Output
print(f"gap {gap} eV, mass {mass} m0, width {width} nm")
print(f"gate efficiency {eta}, temperature {temperature} K")
print(f"drain bias {drain_bias} V")
print(f"source Fermi level below band top: {source_depth} eV")
print(f"kT/q = {1e3*kT:.2f} mV")
print(f"thermal swing = {1e3*thermal_swing:.2f} mV/decade")
print(f"decay constant = {kappa:.4f} nm^-1 eV^-1/2")
print(f"b = {10*b:.3f} MV/cm")
print(f"field at onset = {10*field(0.0):.3f} MV/cm")
print("swings S_V, S_F, S in mV/decade:")
print("g(V)  V(V)   F(MV/cm)  b/F    S_V     S_F     S")
for g in overdrives:
    p = [1e3 * x for x in device_parts(g)]
    print(f"{g:.2f}  {bias(g):.3f}  {10*field(g):.3f}  {b/field(g):7.3f}"
          f"  {p[0]:6.1f}  {p[1]:6.1f}  {p[2]:6.1f}")
g = 0.1
F, dF = field(g), eta / width
print(f"log slopes at g = {g} V, in 1/V:")
print(f"  V'/V = {eta/bias(g):.3f}")
print(f"  F'/F = {dF/F:.3f}")
print(f"  b F'/F^2 = {b*dF/F**2:.3f}")
print(f"  sum = {eta/bias(g) + dF/F + b*dF/F**2:.3f}")
print(f"  F' = {10*dF:.3f} MV/cm per V")
print(f"  numerical swing = {1e3*numeric_swing(ln_current, g):.2f} mV/decade")
print(f"equal contributions at V = {1e3*cross_bias:.1f} mV")
print(f"  gate overdrive there = {1e3*cross_bias/eta:.1f} mV")
print(f"S = thermal swing at g = {1e3*thermal_g:.1f} mV")
print(f"  junction bias there = {1e3*bias(thermal_g):.1f} mV")
print(f"S_F at onset = {1e3*field_only_onset:.1f} mV/decade")
print("width(nm), S_F, S (mV/decade), exp(-b/F) at g = 0.1 V:")
for w in (width, wide):
    p = device_parts(0.1, w)
    print(f"  {w:.0f}  {1e3*p[1]:.1f}  {1e3*p[2]:.1f}"
          f"  {np.exp(-b/field(0.1, w)):.2e}")
print(f"decades of current from g = {g1} to {g2} V: {decades:.3f}")
print(f"  from V: {decades_bias:.3f}")
print(f"  from prefactor F: {decades_prefactor:.3f}")
print(f"  from exp(-b/F): {decades_exponent:.3f}")
print(f"  average swing = {1e3*(g2-g1)/decades:.1f} mV/decade")
print(f"transverse sum / leading form: {min(sum_ratios):.3f}"
      f" to {max(sum_ratios):.3f}")
print("transverse energy at g = 0.05, 0.2 V:"
      f" {1e3*transverse_energy(field(0.05)):.1f},"
      f" {1e3*transverse_energy(field(0.2)):.1f} meV")
print(f"two-band b = {10*b_two_band:.3f} MV/cm")
print(f"profile decay length = {decay_length:.2f} nm")
print(f"thin-film prefactor power of F = {film_power:.3f}")
print(f"leakage / current at g = 0.3 V: {leak_fraction:.0e}")
print("neglected effects at g = 0.05 | 0.2 V:")
print("S (mV/decade) and current relative to the law")
for label, function in (("law itself", ln_current),
                        ("occupation", ln_occupation),
                        ("transverse limit", ln_limited),
                        ("exponential profile, prefactor F assumed", ln_profile),
                        ("two-band b in exponent only, prefactor fixed", ln_two_band),
                        ("leakage floor", ln_leaky)):
    cells = [f"{1e3*numeric_swing(function, g):.1f},"
             f" x{np.exp(function(g)-ln_current(g)):.3g}" for g in (0.05, 0.2)]
    print(f"  {label}: {cells[0]} | {cells[1]}")
print(f"  thin film, S only: {1e3*numeric_swing(ln_film, 0.05):.1f}"
      f" | {1e3*numeric_swing(ln_film, 0.2):.1f}")
print("S with leakage at g = 0.01 mV:"
      f" {1e3*numeric_swing(ln_leaky, 1e-5):.1f} mV/decade")
print("tests ok")
```

Output:

```
gap 0.7 eV, mass 0.04 m0, width 10.0 nm
gate efficiency 0.9, temperature 300.0 K
drain bias 0.5 V
source Fermi level below band top: 0.05 eV
kT/q = 25.85 mV
thermal swing = 59.53 mV/decade
decay constant = 1.0246 nm^-1 eV^-1/2
b = 8.001 MV/cm
field at onset = 0.700 MV/cm
swings S_V, S_F, S in mV/decade:
g(V)  V(V)   F(MV/cm)  b/F    S_V     S_F     S
0.02  0.018  0.718   11.144    46.1   151.3    35.3
0.05  0.045  0.745   10.740   115.1   162.4    67.4
0.10  0.090  0.790   10.128   230.3   181.6   101.5
0.20  0.180  0.880    9.092   460.5   223.1   150.3
0.30  0.270  0.970    8.249   690.8   268.3   193.3
log slopes at g = 0.1 V, in 1/V:
  V'/V = 10.000
  F'/F = 1.139
  b F'/F^2 = 11.538
  sum = 22.678
  F' = 0.900 MV/cm per V
  numerical swing = 101.54 mV/decade
equal contributions at V = 67.1 mV
  gate overdrive there = 74.6 mV
S = thermal swing at g = 41.3 mV
  junction bias there = 37.2 mV
S_F at onset = 144.1 mV/decade
width(nm), S_F, S (mV/decade), exp(-b/F) at g = 0.1 V:
  10  181.6  101.5  3.99e-05
  20  95.1  67.3  1.60e-09
decades of current from g = 0.02 to 0.3 V: 2.564
  from V: 1.176
  from prefactor F: 0.131
  from exp(-b/F): 1.257
  average swing = 109.2 mV/decade
transverse sum / leading form: 0.965 to 0.973
transverse energy at g = 0.05, 0.2 V: 43.5, 51.3 meV
two-band b = 4.713 MV/cm
profile decay length = 3.33 nm
thin-film prefactor power of F = 0.489
leakage / current at g = 0.3 V: 1e-03
neglected effects at g = 0.05 | 0.2 V:
S (mV/decade) and current relative to the law
  law itself: 67.4, x1 | 150.3, x1
  occupation: 48.0, x0.268 | 132.5, x0.704
  transverse limit: 48.5, x0.377 | 138.1, x0.723
  exponential profile, prefactor F assumed: 47.5, x9.81 | 146.3, x19.4
  two-band b in exponent only, prefactor fixed: 79.8, x82.6 | 200.2, x41.9
  leakage floor: 73.7, x1.09 | 150.9, x1
  thin film, S only: 68.6 | 155.5
S with leakage at g = 0.01 mV: 23.1 mV/decade
tests ok
```
